# Stable scattering-matrix composition for thick-barrier AlN/GaN resonant tunnelling diodes

## Definitions and conventions

An electron of energy \(E\) moves along \(z\) through layers that are uniform in \(z\). Energies are in eV, lengths in nm, and \(m\) is a mass in units of the free-electron mass \(m_0\). The one-band envelope equation is

\[
-c\left(\frac{F'}{m}\right)'+WF=EF,\qquad c=\frac{\hbar^2}{2m_0}=0.0381\ \text{eV nm}^2 .
\]

For one channel, \(W\) is the band-edge potential. Integrating the equation across an interface shows that \(F'/m\) is continuous, because \(W\) and \(F\) are finite; \(F\) is continuous as well.

Inside a layer

\[
F=ae^{ikz}+be^{-ikz},\qquad k=\sqrt{m(E-W)/c},\qquad \operatorname{Im}k\ge0 .
\]

In a barrier \(k=i\kappa\) with \(\kappa>0\). The \(a\) wave then decays to the right and the \(b\) wave decays to the left.

A **scattering matrix** gives the waves that leave a piece of the structure in terms of those that enter it:

\[
b_1=ra_1+t'b_2,\qquad a_2=ta_1+r'b_2 .
\]

Index 1 is the left side and 2 the right. A **transfer matrix** \(M\) gives both amplitudes on the right in terms of both on the left.

The particle flux is proportional to \(\operatorname{Im}(F^*F'/m)\), which is \(k|a|^2/m\) for a propagating \(a\) wave. Hence

\[
T=|t|^2\,\frac{k_R/m_R}{k_L/m_L},
\]

where \(L\) and \(R\) denote the leads. For identical leads \(T=|t|^2\).

## One barrier by hand

Take identical leads and one barrier of thickness \(d\), with the energy chosen so that \(\kappa/m_{\rm barrier}=k/m_{\rm lead}\). Then every coefficient is a simple complex number.

At the entrance, continuity of \(F\) and \(F'/m\) gives

\[
a_1+b_1=a_2+b_2,\qquad a_1-b_1=i(a_2-b_2).
\]

The factor \(i\) is the ratio of \(i\kappa/m_{\rm barrier}\) to \(k/m_{\rm lead}\). Half the sum and half the difference are

\[
a_1=Pa_2+Qb_2,\quad b_1=Qa_2+Pb_2,\quad P=\tfrac{1+i}{2},\quad Q=\tfrac{1-i}{2}.
\]

Solving the first for \(a_2\) and inserting it in the second gives

\[
t=\frac1P=1-i,\quad r=\frac QP=-i,\quad r'=-\frac QP=i,\quad t'=\frac{P^2-Q^2}{P}=1+i .
\]

Although \(|t|>1\), no flux is created: a single evanescent wave carries none. At the exit the ratio is \(1/i=-i\), so every \(i\) changes sign: \(t=1+i\) and \(r=i\).

Between the interfaces a wave is multiplied by \(x=e^{-\kappa d}\) per crossing, in either direction. The transmitted wave is a sum over internal round trips. Each trip contributes the exit reflection \(i\), the entrance reflection \(i\) from inside, and two crossings, so its factor is \(i\cdot i\,x^2=-x^2\). Therefore

\[
t=(1+i)\,x\,(1-i)\left[1-x^2+x^4-\dots\right]=\frac{2x}{1+x^2}=\frac1{\cosh\kappa d}.
\]

The reflected wave is the direct reflection plus everything that returns from inside:

\[
r=-i+\frac{(1+i)\,x\,i\,x\,(1-i)}{1+x^2}=-i\,\frac{1-x^2}{1+x^2}=-i\tanh\kappa d .
\]

The squares add to one, as flux conservation requires. For a thick barrier \(t\to2x\). Only the small number \(x\) has entered, never \(1/x\).

## The same barrier by transfer matrices

Going from left to right, the entrance has ratio \(-i\), the layer is \(\operatorname{diag}(x,1/x)\), and the exit has ratio \(i\):

\[
M=\frac14
\begin{pmatrix}1+i&1-i\\1-i&1+i\end{pmatrix}
\begin{pmatrix}x&0\\0&1/x\end{pmatrix}
\begin{pmatrix}1-i&1+i\\1+i&1-i\end{pmatrix}.
\]

With \((1+i)(1-i)=2\) and \((1\pm i)^2=\pm2i\), the product is

\[
M=\begin{pmatrix}\cosh\kappa d&-i\sinh\kappa d\\ i\sinh\kappa d&\cosh\kappa d\end{pmatrix}.
\]

No wave enters from the right, so \(0=M_{21}a_1+M_{22}b_1\). Eliminating the reflected wave \(b_1\) gives

\[
t=M_{11}-\frac{M_{12}M_{21}}{M_{22}}
=\cosh\kappa d-\frac{\sinh^2\kappa d}{\cosh\kappa d}=\frac1{\cosh\kappa d}.
\]

The algebra agrees, but a small number is now the difference of two large ones. Let \(x=0.001\) and keep five significant digits. Then \(\cosh\kappa d=500.0005\) and \(\sinh\kappa d=499.9995\) both become \(500.00\), and elimination returns \(t=0\). Composition returns \(2x/(1+x^2)=0.0020000\), correct to all five digits.

The argument extends to any one-channel stack between identical leads. Setting \(a_1=0\) in the definitions gives \(M_{22}=1/t'\) and \(M_{12}=r'/t'\). Setting \(b_2=0\) gives \(M_{21}=-r/t'\) and \(M_{11}=t-rr'/t'\). When \(T\ll1\), all four entries have size near \(T^{-1/2}\). With relative rounding error \(\varepsilon\), the difference has absolute error of order \(\varepsilon T^{-1/2}\), while the result has size \(T^{1/2}\). Thus

\[
\frac{|\delta t|}{|t|}\sim\frac{\varepsilon}{T}.
\]

Double precision has \(\varepsilon=2.22\times10^{-16}\), so elimination has no correct digit left once \(T\) falls below about \(10^{-16}\).

One channel does offer an escape. Each interface factor has determinant equal to its ratio of \(k/m\) values. These ratios multiply to one between identical leads, and the layer factors have determinant one. So \(\det M=1\), and

\[
t=\frac{M_{11}M_{22}-M_{12}M_{21}}{M_{22}}=\frac1{M_{22}} .
\]

Off resonance, \(M_{22}\) is a large number without strong cancellation. This shortcut is accurate until its exponentials overflow. Transfer multiplication therefore does not by itself ruin a one-channel transmission; the elimination that follows it does. With several channels the shortcut can fail too, if they mix and decay at different rates.

## The general algorithm

Let \(F\) be a vector of lateral channels and \(W\) a real symmetric matrix in each layer, with one mass per layer. Diagonalize \(WU=Uw\), with \(U\) orthogonal and \(w\) diagonal. The modes have \(k_j=\sqrt{m(E-w_j)/c}\), again with \(\operatorname{Im}k_j\ge0\), and \(F=U(e^{iKz}a+e^{-iKz}b)\), where \(K\) is the diagonal matrix of the \(k_j\).

**Interface.** Multiply the continuity equations by \(U_1^T\) and set \(X=U_1^TU_2\):

\[
a_1+b_1=X(a_2+b_2),\qquad a_1-b_1=Z(a_2-b_2),
\]
\[
Z=(K_1/m_1)^{-1}X(K_2/m_2).
\]

With \(P=(X+Z)/2\) and \(Q=(X-Z)/2\), half the sum and difference again read \(a_1=Pa_2+Qb_2\) and \(b_1=Qa_2+Pb_2\). The first gives \(a_2=P^{-1}(a_1-Qb_2)\). Inserting this in the second yields

\[
t=P^{-1},\quad r=QP^{-1},\quad r'=-P^{-1}Q,\quad t'=P-QP^{-1}Q .
\]

An energy equal to a channel edge \(w_j\) must be avoided, because there \(k_j=0\) and the two waves of that mode coincide.

**Layer.** A layer of thickness \(d\) has \(r=r'=0\) and \(t=t'=e^{iKd}\). Every diagonal entry has modulus at most one.

**Composition.** Let piece \(A\) lie to the left of piece \(B\), and let \(a,b\) be the amplitudes between them:

\[
a=t_Aa_1+r'_Ab,\qquad b=r_Ba+t'_Bb_2 .
\]

Substituting each equation into the other gives

\[
a=(1-r'_Ar_B)^{-1}(t_Aa_1+r'_At'_Bb_2),
\]
\[
b=(1-r_Br'_A)^{-1}(r_Bt_Aa_1+t'_Bb_2).
\]

The outgoing waves are \(b_1=r_Aa_1+t'_Ab\) and \(a_2=t_Ba+r'_Bb_2\). Reading off the coefficients,

\[
\begin{aligned}
t&=t_B(1-r'_Ar_B)^{-1}t_A,\\
r&=r_A+t'_A(1-r_Br'_A)^{-1}r_Bt_A,\\
t'&=t'_A(1-r_Br'_A)^{-1}t'_B,\\
r'&=r'_B+t_B(1-r'_Ar_B)^{-1}r'_At'_B .
\end{aligned}
\]

When the series of internal round trips converges, the inverse matrices are its sum, as the bracket was by hand. With evanescent waves the series can diverge near a resonance. The formulas still hold, because they solve the two equations directly. The algorithm starts with \(r=r'=0\), \(t=t'=1\) and composes interface, layer, interface, and so on. The order of the matrix factors matters when there is more than one channel.

## A thick-barrier diode

The model is a nonpolar (m-plane) diode with flat bands: GaN lead, AlN barrier, 2 nm GaN well, equal AlN barrier, GaN lead. The rough parameters are masses 0.2 for GaN and 0.3 for AlN and a conduction-band offset of 2 eV. The energy is fixed at \(E=0.1\) eV. In the barrier

\[
\kappa=\sqrt{\frac{0.3\,(2.0-0.1)}{0.0381}}=3.868\ \text{nm}^{-1}.
\]

Each of the two barriers, of thickness \(b\), contributes \(e^{-2\kappa b}\) to the transmission, so off resonance \(T\propto e^{-4\kappa b}\). One extra nanometre per barrier should multiply \(T\) by \(e^{-15.47}=1.9\times10^{-7}\). Double-precision results are:

| \(b\) (nm) | \(T\), composed | \(T\), eliminated |
|---|---|---|
| 1 | \(6.787\times10^{-8}\) | \(6.787\times10^{-8}\) |
| 2 | \(1.293\times10^{-14}\) | \(1.264\times10^{-14}\) |
| 3 | \(2.469\times10^{-21}\) | \(1.8\times10^{-11}\) |
| 4 | \(4.712\times10^{-28}\) | \(1.5\times10^{-5}\) |
| 6 | \(1.717\times10^{-41}\) | \(2.7\times10^{8}\) |

The composed column follows the expected factor. To measure its error, the first-order equations for \(F\) and \(F'/m\) were propagated by matrix exponentials in 150-digit arithmetic and joined to outgoing waves in the leads. Relative to that solution, the composed \(T\) is off by at most \(1.1\times10^{-14}\) for barriers of 1 to 6 nm in 1 nm steps. The shortcut \(1/M_{22}\) does equally well here.

Elimination is already 2% low at 2 nm, where \(\varepsilon/T=0.017\). The estimate reaches one when \(T=\varepsilon\). Starting from the 1 nm value, this needs a further thickness \(\ln(6.787\times10^{-8}/\varepsilon)/15.47=1.26\) nm, hence barriers of about 2.3 nm. Beyond that, the column shows the square of the rounding error, of order \(\varepsilon^2/T\), which grows as the true transmission falls. That is how a "transmission" of \(10^8\) arises.

For barriers of 1.0, 1.5 and 2.0 nm, the median relative amplitude error over 21 energies from 0.05 to 0.15 eV is 0.59, 0.64 and 0.60 times \(\varepsilon/T\). At 6 nm, the same elimination in 60-digit arithmetic returns \(1.717\times10^{-41}\), so the failure is one of rounding. The largest transfer entry there is \(2.4\times10^{20}\), equal to \(T^{-1/2}\). The largest scattering entry of the growing stack, taken after each complete layer, is 1.0; the first interface alone has \(|t'|=1.9\). Such small entries are not guaranteed at every energy: for barriers of 6 and 0.3 nm they reach about \(10^{12}\) when the energy is tuned to within about \(10^{-14}\) eV of the partial stack's resonance near 0.2474 eV, yet the composed \(T\) keeps a relative error below \(10^{-14}\).

## Two channels can defeat the shortcut

Let the AlN potential vary laterally as \(V_0+2V_G\cos Gx\), with \(V_0=2\) eV, \(V_G=0.2\) eV and period 1 nm. Keep the uniform lateral wave and the even combination of the waves \(e^{\pm iGx}\). The cosine couples them with strength \((V_G+V_G)/\sqrt2=\sqrt2V_G\), so

\[
W_{\rm AlN}=\begin{pmatrix}V_0&\sqrt2V_G\\ \sqrt2V_G&V_0+cG^2/m\end{pmatrix},\qquad
W_{\rm GaN}=\begin{pmatrix}0&0\\0&cG^2/m\end{pmatrix}.
\]

The lateral energy \(cG^2/m\) is 7.5 eV in GaN and 5.0 eV in AlN. Such a short period strains envelope theory, and higher harmonics are dropped; the case is a numerical stress test. The second channel is closed in the leads. The decay constants in AlN are 3.852 and 7.387 nm\(^{-1}\).

For incidence from the right, \(a_1=0\) gives \(t'=M_{22}^{-1}\), where \(M_{22}\) is now a \(2\times2\) block \(N\). The structure is its own mirror image, so \(t=t'\). For the open channel, numbered 0,

\[
t_{00}=\frac{N_{11}}{N_{00}N_{11}-N_{01}N_{10}} .
\]

Every entry of \(N\) contains the fast exponential, because the channels mix. The denominator equals \(N_{11}/t_{00}\), while rounding disturbs it by about \(\varepsilon|N_{00}N_{11}|\). The relative error of \(t_{00}\), while small, is therefore of order \(\varepsilon|N_{00}t_{00}|\). With the well fixed, \(N_{00}\) grows like \(e^{2\kappa_{\rm fast}b}\) and \(t_{00}\) falls like \(e^{-2\kappa_{\rm slow}b}\), so the error grows as \(e^{2(\kappa_{\rm fast}-\kappa_{\rm slow})b}\).

From 2 to 4 nm this predicts growth by \(e^{14.1}\approx10^6\). The relative error of \(T\) rises from \(6.8\times10^{-7}\) to 0.21, a factor of \(3\times10^5\), which is within a factor of five of this rough estimate. At 6 nm the rounding error dominates the denominator and makes it far too large: the shortcut gives \(6\times10^{-53}\) instead of \(2.512\times10^{-41}\). Composition stays within \(4\times10^{-15}\) of the 150-digit solution at all three thicknesses.

## What composition cannot repair

Return to one channel. Let each barrier have amplitudes \(t_1,r_1\), with \(T_1=|t_1|^2\) and \(R_1=1-T_1\). The composition rule for barrier, well of width \(w\) and barrier gives

\[
T=\frac{T_1^2}{|1-R_1e^{i\varphi}|^2},\qquad R_1e^{i\varphi}=r_1^2e^{2ikw}.
\]

Here a barrier reflects equally from both sides because it is symmetric. The denominator is

\[
|1-R_1e^{i\varphi}|^2=(1-R_1)^2+4R_1\sin^2(\varphi/2)\approx T_1^2+\varphi^2
\]

for small \(T_1\) and \(\varphi\). The peak \(T=1\) lies at \(\varphi=0\), and half height at \(\varphi=\pm T_1\). With \(\varphi'=d\varphi/dE\), the full width is

\[
\Gamma=\frac{2T_1}{\varphi'} .
\]

Root finding on \(\varphi=0\) puts the lowest resonance at 0.2474 eV. A central difference for \(\varphi'\) then gives \(\Gamma=1.28\times10^{-7}\), \(7.6\times10^{-11}\) and \(4.5\times10^{-14}\) eV for 2, 3 and 4 nm barriers.

A rounding error \(\delta\varphi\) of a few \(\varepsilon\) changes the transmission by

\[
\left|\frac{\delta T}{T}\right|=\frac{2|\varphi|\,|\delta\varphi|}{T_1^2+\varphi^2}\le\frac{|\delta\varphi|}{T_1},
\]

with equality at half height for this line shape. At 4 nm, \(\varepsilon/T_1=7.8\times10^{-4}\). Over nine energies between 0.2 and 1.0 widths above the peak, the largest relative error is \(2.6\times10^{-3}\) for composition and \(2.7\times10^{-3}\) for \(1/M_{22}\). The sensitivity belongs to \(T(E)\) itself: \(1-r'_Ar_B\) nearly vanishes there. Higher working precision removes the rounding error, but not the sensitivity to the inputs. At the upper half-height energy with 4 nm barriers, raising the band offset by one part in \(10^{12}\) lowers \(T\) from 0.50 to 0.20.

## The model beside a real diode

The 4 nm barriers are chosen as a numerical test, not as a practical design. The following changes are for these barriers at \(E=0.1\) eV, where the model has \(T=4.7\times10^{-28}\).

- **Band nonparabolicity.** Scaling each mass by \(1+(E-W)/E_g\), with rough gaps \(E_g\) of 3.4 eV (GaN) and 6.0 eV (AlN), lowers the AlN mass to 0.205 and raises \(T\) by a factor of \(2\times10^4\). It also moves the resonance to 0.257 eV and widens it to \(4\times10^{-12}\) eV.
- **Thickness.** Adding 0.28 nm, about a monolayer, to each barrier multiplies \(T\) by 0.013.
- **Bias.** A uniform 0.1 V drop over barriers and well, cut into 40 steps per layer, gives \(4.1\times10^{-27}\). Going from 20 to 40 steps shifts this by a relative \(7\times10^{-6}\).
- **Polarization.** On the c-plane, take a rough interface charge \(\sigma=10\) uC/cm2, permittivities 9 and 10, and a 6 nm undoped GaN spacer after the second barrier, with the band edge falling from left to right in AlN. With no net voltage, 8 nm of AlN and 8 nm of GaN carry equal and opposite fields, \(\sigma/[\epsilon_0(9+10)]=5.9\) MV/cm. Each barrier drops 2.4 eV, and \(T\) becomes \(6\times10^{-10}\), with a relative shift of 0.2% from 80 to 160 steps per layer. At the spacer interface the GaN band edge then lies 3.6 eV below the left lead, more than the gap, so this \(T\) shows sensitivity and is not a prediction. Even the direction of the change depends on where the compensating drop lies: with the same fields and the spacer before the first barrier, the barriers are raised and the model gives about \(3\times10^{-57}\). The field in GaN also exceeds the bulk breakdown field of about 3 to 4 MV/cm, but that bulk value does not limit polarization fields in layers a few nanometres thick. Mobile charge would screen such drops, and a polar device needs a self-consistent potential first.

Strain relaxation of thick AlN is also left out.

Scattering changes the resonance strongly. The coherent lifetime \(\hbar/\Gamma\) is 15 ms with parabolic bands (0.17 ms with the nonparabolic masses above), against a rough scattering time of 10 fs, whose width is \(\gamma=66\) meV. If scattering spreads the line into a Lorentzian of width \(\Gamma+\gamma\) at constant area, the peak falls to \(\Gamma/(\Gamma+\gamma)=7\times10^{-13}\).

The area still matters. At 300 K with a Fermi energy \(E_F=0.1\) eV, weight \(T\) by the supply factor \(\ln[1+e^{(E_F-E)/k_BT_e}]\), where \(T_e\) is the electron temperature. This factor counts the lateral states if lateral motion separates. Here that is only approximate, because the masses differ: a lateral energy of 25 meV in GaN lowers the effective barrier by 8 meV and raises \(T\) at 0.1 eV by about 15%. With parabolic bands, the sharp coherent resonance contributes its area \(\pi\Gamma/2\) times the factor, \(2.4\times10^{-16}\) eV. The broadened Lorentzian above would give about 20 times more when integrated upward from the band edge, because its low-energy tail meets a larger supply factor. Numerical integration of the weighted coherent \(T\) from 0.005 to 0.20 eV gives \(8\times10^{-29}\) eV, and the second resonance, at 0.98 eV, adds \(5\times10^{-25}\) eV. In this coherent model the narrow line outweighs the off-resonant background by twelve orders of magnitude and the second resonance by almost nine, so a coherent current calculation must integrate the resonance analytically or resolve it, however accurate each off-resonant \(T\) may be.
